**Mean resistance of a line with fluctuating width**

For a slice resistance per length proportional to $w^{-n}$, the program tests that the mean resistance exceeds that of a uniform line by about $n(n+1)s^2/2$, where $w$ is the local width and $s$ its relative standard deviation. For $s=0.1$ this is 1 % for $n=1$ and 3 % for $n=2$. The program asserts the algebraic identities behind the expansion, the bounds on the remainders for five width distributions, and the closed form for a lognormal width. It also asserts that successive decades near zero width contribute equally to the mean of $1/w$ for an uncut Gaussian, which therefore diverges. Simulated lines with two correlation lengths agree with the predicted mean within four standard errors, while their spread grows with correlation length. A variational two-dimensional current calculation lies between the slice result and an upper bound. The output shows that rare narrow necks raise the figures to 1.38 % and 4.70 %, and that, for mirror-symmetric sinusoidal edges with a 20 nm period, the two-dimensional resistance exceeds the slice result by about 0.7 % of the uniform-line resistance.

## Numerical verification

```python
"""Mean resistance of a metal line whose width fluctuates.

Result under test: if a slice has resistance per length ~ w**(-n), then
    <R>/R0 - 1 = n(n+1)/2 * s**2   to leading order,
i.e. about 1 % (n=1) and 3 % (n=2) for s = 0.1.
w  : local width, w = w0*(1+u), <u> = 0
s  : standard deviation of u (relative width fluctuation)
R0 : resistance of a uniform line of width w0
m3, m4 : third and fourth moments of u;  d : largest value of -u
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.stats import norm

mean_width = 10.0        # nm
sd_width = 1.0           # nm
thickness = 20.0         # nm
length = 1000.0          # nm
resistivity = 10.0       # micro-ohm cm, at the mean width
s = sd_width / mean_width
# 1 micro-ohm cm = 10 ohm nm
R0 = resistivity * 10.0 * length / (mean_width * thickness)

print(f"mean width = {mean_width:.1f} nm, sd = {sd_width:.1f} nm")
print(f"thickness = {thickness:.0f} nm, length = {length:.0f} nm")
print(f"resistivity at mean width = {resistivity:.1f} micro-ohm cm")
print(f"relative sd s = {s:.3f}")
print(f"uniform-line resistance R0 = {R0:.1f} ohm")
for n in (1, 2):
    lead = n * (n + 1) / 2 * s**2
    print(f"n={n}: leading rise = {100*lead:.2f} %, "
          f"mean R = {R0*(1+lead):.1f} ohm")

# Exact algebraic identities behind the expansion
x = sp.symbols("x")
id1 = 1 - x + x**2 - x**3 + x**4 / (1 + x)
id2 = 1 - 2*x + 3*x**2 - 4*x**3 + x**4 * (5 + 4*x) / (1 + x)**2
assert sp.simplify(id1 - 1 / (1 + x)) == 0
assert sp.simplify(id2 - 1 / (1 + x)**2) == 0


def distributions(sd):
    """Return name -> (values of u, probabilities), mean 0, given sd."""
    nodes, weights = np.polynomial.legendre.leggauss(120)
    out = {}
    phase = 2 * np.pi * np.arange(400) / 400
    out["sinusoidal"] = (np.sqrt(2) * sd * np.cos(phase),
                         np.full(400, 1 / 400))
    out["uniform"] = (np.sqrt(3) * sd * nodes, weights / 2)
    t = 4 * nodes
    p = weights * norm.pdf(t)
    p /= p.sum()
    out["cut Gaussian"] = (sd * t / np.sqrt(p @ t**2), p)
    out["rare necks"] = (sd * np.array([-3, 1/3]), np.array([0.1, 0.9]))
    out["rare wide spots"] = (sd * np.array([3, -1/3]),
                              np.array([0.1, 0.9]))
    return out


print("rise of mean resistance by width distribution:")
for name, (u, p) in distributions(s).items():
    assert abs(p @ u) < 1e-12 and abs(p @ u**2 - s**2) < 1e-12
    m3, m4, d = p @ u**3, p @ u**4, -u.min()
    rise1 = p @ (1 + u)**-1.0 - 1
    rise2 = p @ (1 + u)**-2.0 - 1
    rest1 = rise1 - (s**2 - m3)
    rest2 = rise2 - (3 * s**2 - 4 * m3)
    top1 = m4 / (1 - d)
    top2 = m4 * (5 - 4 * d) / (1 - d)**2
    assert 0 < rest1 <= top1
    assert 0 < rest2 <= top2
    if name in ("sinusoidal", "uniform", "cut Gaussian"):
        assert abs(rise1 - 0.01) < 0.001
        assert abs(rise2 - 0.03) < 0.003
    print(f" {name}: n=1 {100*rise1:.3f} %, n=2 {100*rise2:.3f} %")
    print(f"  min width {mean_width*(1-d):.2f} nm, "
          f"m3 = {m3:.2e}, m4 = {m4:.2e}")
    if name == "cut Gaussian":
        print(f"  remainder bounds: n=1 {100*top1:.3f} %, "
              f"n=2 {100*top2:.3f} %")

# The coefficients 1 and 3 emerge at small fluctuation
u, p = distributions(0.01)["cut Gaussian"]
coefficients = [(p @ (1 + u)**(-float(n)) - 1) / 0.01**2 for n in (1, 2)]
assert abs(coefficients[0] - 1) < 0.001
assert abs(coefficients[1] - 3) < 0.005
print(f"rise/s^2 at s=0.01: n=1 {coefficients[0]:.4f}, "
      f"n=2 {coefficients[1]:.4f}")

# Lognormal width: numerical average against the closed form
log_sd = np.sqrt(np.log(1 + s**2))
z, q = np.polynomial.hermite_e.hermegauss(60)
q = q / q.sum()
ratio = np.exp(log_sd * z - log_sd**2 / 2)
assert abs(q @ ratio - 1) < 1e-12
assert abs(q @ ratio**2 - 1 - s**2) < 1e-12
for n in (1, 2):
    closed = (1 + s**2)**(n * (n + 1) / 2)
    assert abs(q @ ratio**(-float(n)) - closed) < 1e-11
    print(f"lognormal n={n}: rise {100*(closed-1):.3f} %, "
          f"mean R = {R0*closed:.2f} ohm")

# Untruncated Gaussian: each decade near zero width adds equally to <1/w>
decades = [quad(lambda v: norm.pdf(v, 1, s) / v, 10.0**-k, 10.0**(1-k),
                epsabs=0, epsrel=1e-10)[0] for k in (8, 9, 10)]
assert decades[0] > 0
assert max(decades) / min(decades) - 1 < 1e-4
print(f"Gaussian density at zero width = "
      f"{norm.pdf(0, mean_width, sd_width):.1e} per nm")

# Simulated lines: slices in series, correlated lognormal widths
rng = np.random.default_rng(12345)
n_lines, step = 20000, 5.0
n_slices = int(length / step)
spreads = []
print(f"simulated lines: {n_lines}, slice length {step:.0f} nm")
for corr_length in (20.0, 200.0):
    memory = np.exp(-step / corr_length)
    g = rng.standard_normal(n_lines)
    totals = np.zeros((2, n_lines))
    for _ in range(n_slices):
        inverse = np.exp(-log_sd * g + log_sd**2 / 2)
        totals[0] += inverse / n_slices
        totals[1] += inverse**2 / n_slices
        g = (memory * g + np.sqrt(1 - memory**2)
             * rng.standard_normal(n_lines))
    for n in (1, 2):
        sample = totals[n - 1]
        error = sample.std(ddof=1) / np.sqrt(n_lines)
        expected = (1 + s**2)**(n * (n + 1) / 2)
        assert abs(sample.mean() - expected) < 4 * error
        print(f" corr. length {corr_length:.0f} nm, n={n}: mean "
              f"{R0*sample.mean():.2f} +- {R0*error:.2f} ohm, "
              f"line sd {R0*sample.std(ddof=1):.1f} ohm")
    spreads.append(totals.std(axis=1))
assert np.all(spreads[1] > 1.5 * spreads[0])


def planar_resistance(period, n, n_eta):
    """Slice, two-dimensional and upper-bound values of R/R0.

    Lengths in units of w0; mirror-symmetric edges, sinusoidal width.
    The stream function is found by minimizing the dissipated power.
    """
    k = 2 * np.pi / period
    pos = np.arange(64) * period / 64
    eta, we = np.polynomial.legendre.leggauss(40)
    eta, we = eta / 2, we / 2
    X, E = np.meshgrid(pos, eta, indexing="ij")
    W = 1 + np.sqrt(2) * s * np.cos(k * X)
    slope = -np.sqrt(2) * s * k * np.sin(k * X)
    local_rho = W**(1.0 - n)
    root = np.sqrt(local_rho * W * we[None, :] / 64)

    def field(df_dx, df_deta):
        along = df_dx - E * slope / W * df_deta
        across = df_deta / W
        return np.concatenate([(root * along).ravel(),
                               (root * across).ravel()])

    start = field(np.zeros_like(X), np.ones_like(X))
    columns = []
    for j in range(7):
        for m in range(1, n_eta + 1):
            a = 2 * np.pi * m
            columns.append(field(
                -j * k * np.sin(j * k * X) * np.sin(a * E),
                a * np.cos(j * k * X) * np.cos(a * E)))
    basis = np.array(columns).T
    c = np.linalg.lstsq(basis, -start, rcond=None)[0]
    solved = np.sum((start + basis @ c)**2)
    w_line, dw = W[:, 0], slope[:, 0]
    slices = np.mean(w_line**(-float(n)))
    upper = np.mean(w_line**(-float(n)) * (1 + dw**2 / 12))
    return slices, solved, upper


print("sinusoidal edges, rise from slices / 2D / upper bound:")
for period_nm in (100.0, 20.0):
    for n in (1, 2):
        period = period_nm / mean_width
        coarse = planar_resistance(period, n, 6)[1]
        low, solved, high = planar_resistance(period, n, 10)
        assert abs(coarse - solved) < 2e-5
        assert low < solved < high
        if period_nm == 100.0:
            assert solved - low < 5e-4
        else:
            assert solved - low > 5e-3
        print(f" period {period_nm:.0f} nm, n={n}: {100*(low-1):.3f} / "
              f"{100*(solved-1):.3f} / {100*(high-1):.3f} %")

print("no test failed")
```

Output:

```
mean width = 10.0 nm, sd = 1.0 nm
thickness = 20 nm, length = 1000 nm
resistivity at mean width = 10.0 micro-ohm cm
relative sd s = 0.100
uniform-line resistance R0 = 500.0 ohm
n=1: leading rise = 1.00 %, mean R = 505.0 ohm
n=2: leading rise = 3.00 %, mean R = 515.0 ohm
rise of mean resistance by width distribution:
 sinusoidal: n=1 1.015 %, n=2 3.077 %
  min width 8.59 nm, m3 = -1.14e-19, m4 = 1.50e-04
 uniform: n=1 1.018 %, n=2 3.093 %
  min width 8.27 nm, m3 = -1.03e-20, m4 = 1.80e-04
 cut Gaussian: n=1 1.031 %, n=2 3.161 %
  min width 6.00 nm, m3 = -2.30e-21, m4 = 2.99e-04
  remainder bounds: n=1 0.050 %, n=2 0.282 %
 rare necks: n=1 1.382 %, n=2 4.695 %
  min width 7.00 nm, m3 = -2.67e-03, m4 = 8.11e-04
 rare wide spots: n=1 0.796 %, n=2 2.231 %
  min width 9.67 nm, m3 = 2.67e-03, m4 = 8.11e-04
rise/s^2 at s=0.01: n=1 1.0003, n=2 3.0015
lognormal n=1: rise 1.000 %, mean R = 505.00 ohm
lognormal n=2: rise 3.030 %, mean R = 515.15 ohm
Gaussian density at zero width = 7.7e-23 per nm
simulated lines: 20000, slice length 5 nm
 corr. length 20 nm, n=1: mean 505.02 +- 0.07 ohm, line sd 10.0 ohm
 corr. length 20 nm, n=2: mean 515.21 +- 0.14 ohm, line sd 20.5 ohm
 corr. length 200 nm, n=1: mean 505.15 +- 0.20 ohm, line sd 28.4 ohm
 corr. length 200 nm, n=2: mean 515.43 +- 0.41 ohm, line sd 58.2 ohm
sinusoidal edges, rise from slices / 2D / upper bound:
 period 100 nm, n=1: 1.015 / 1.048 / 1.048 %
 period 100 nm, n=2: 3.077 / 3.110 / 3.110 %
 period 20 nm, n=1: 1.015 / 1.725 / 1.842 %
 period 20 nm, n=2: 3.077 / 3.791 / 3.912 %
no test failed
```
